# Surface photovoltage and false band bending in low-temperature core-level photoemission

**What the form of the answer must be**

A core level measured on an n-type semiconductor gives the height of the surface conduction-band edge above the Fermi level of the grounded sample. Call this height the apparent barrier $\phi_a$, and call the barrier between the surface Fermi level and the surface band edge the true barrier $\phi_B$. In equilibrium they are equal. Under the beam, minority carriers reach the surface with current density $J$, and an isolated surface charges until an equal majority current reaches it.

If the majority carriers cross the barrier thermally, the available quantities are $\phi_B$, $kT$, $J$ and the Richardson constant $A$, for which $AT^2$ is a current density. Dimensions then require

$$\phi_a=kT\,F\!\left(\frac{\phi_B}{kT},\frac{AT^2}{J}\right).$$

A second argument removes one variable. Electrons leaving the grounded bulk must climb from the bulk Fermi level to the surface band edge, which is the height $\phi_a$. Their current depends on $\phi_a$, not separately on $\phi_B$. When emission back from the surface is negligible, the balance with $J$ therefore contains no $\phi_B$, and

$$\phi_a=kT\,g(AT^2/J).$$

In this regime the reading is set by temperature and light. It gives only a lower bound on the barrier, not its value.

**A counter-example**

Take a semiconductor with gap $E_g=1.5$ eV whose surface Fermi level is pinned 0.80 eV below the conduction band on both doping types. The true barriers are 0.80 eV on n-type and 0.70 eV on p-type. The other parameters are rounded values in the regime of GaAs: electron mass $0.067\,m_0$, hole masses 0.50 and $0.08\,m_0$, relative permittivity 12.9 and doping $10^{16}$ cm$^{-3}$. The gap is held fixed with temperature.

The beam brings $10^{13}$ photons cm$^{-2}$ s$^{-1}$ of 80 eV. With 4.5 eV spent per electron–hole pair and half of the pairs collected,

$$J=(1.602\times10^{-19})(10^{13})\frac{80}{4.5}(0.5)=1.42\times10^{-5}\ \text{A/cm}^2 .$$

Suppose that at 60 K the n-type bands kept their equilibrium bending. The thermal electron current $AT^2e^{-\phi_B/kT}$, with $A=8.05$ A cm$^{-2}$K$^{-2}$, would be $1.8\times10^{-63}$ A/cm². It cannot balance the arriving holes, so the surface charges positively and its barrier, seen from the bulk, falls until

$$(8.05)(60)^2e^{-\phi_a/kT}=1.42\times10^{-5}.$$

The prefactor is $2.90\times10^4$ A/cm², and $kT=5.17$ meV, so

$$\phi_a=(5.17\ \text{meV})\ln(2.04\times10^{9})=0.111\ \text{eV}.$$

The core level has moved by 0.689 eV although the pinning has not changed. The full balance, derived below, gives for both doping types:

| $T$ (K) | $\phi_a$, n (eV) | $\phi_a$, p (eV) | sum (eV) |
|---|---|---|---|
| 300 | 0.637 | 0.678 | 1.316 |
| 150 | 0.301 | 0.329 | 0.629 |
| 60 | 0.111 | 0.122 | 0.233 |

Read as equilibrium data, the last row puts the Fermi level near the conduction band on n-type and near the valence band on p-type, 1.27 eV apart. That is the signature of a surface that hardly pins. In truth the two positions coincide. The bands are nearly flat, not completely flat: a bending of 0.104 eV remains on n-type, against 0.793 eV in the dark. Nor is the effect confined to low temperature. At 300 K the n-type reading is still 0.163 eV too small, and in this model the error falls to 10 meV only at 385 K.

**The correct statement**

Let the back contact be ohmic and grounded, let the surface exchange charge only with the semiconductor, and let it capture every carrier that arrives. Let the majority carriers be non-degenerate at the barrier top and cross it thermionically. Then

$$\boxed{\;\phi_a=-kT\ln\!\left[e^{-\phi_B/kT}+\frac{J}{AT^2}\right]\;}$$

This is a smooth minimum of $\phi_B$ and $\phi_c=kT\ln(AT^2/J)$. A core-level shift gives the equilibrium barrier when $J\ll J_0=AT^2e^{-\phi_B/kT}$. In the opposite limit it gives $\phi_c$.

**Proof**

*Signs.* In an n-type depletion layer the field points from the positive donors to the negative surface. It drives holes to the surface and electrons into the bulk, so the surface potential rises by a photovoltage $V>0$. Electron energies at the surface fall by $qV$, hence

$$\phi_a=\phi_B-qV .$$

A core level lying $\Delta$ below the conduction-band edge has binding energy $\Delta-\phi_a$, which light increases by $qV$. The Fermi edge of a metal layer on the surface moves by the same amount. On p-type all these shifts are reversed, with $\phi_B$ and $\phi_a$ measured up from the valence band.

*Thermionic current.* Let the barrier top lie $\phi$ above the Fermi level of the emitting side. Let $\mathbf k$ be the wave vector, with magnitude $k$ in $\hbar^2k^2$; in $kT$ and in $A$ the symbol $k$ is Boltzmann's constant. With two spin states and Boltzmann occupation, the current density is

$$J_{th}=\frac{2q}{(2\pi)^3}\,e^{-\phi/kT}\int_{k_x>0}\frac{\hbar k_x}{m}\,e^{-\hbar^2k^2/2mkT}\,d^3k .$$

The $k_x$ integral is $kT/\hbar$, and the two transverse integrals give $2\pi mkT/\hbar^2$. Therefore

$$J_{th}=\frac{q}{4\pi^3}\,\frac{kT}{\hbar}\,\frac{2\pi mkT}{\hbar^2}\,e^{-\phi/kT}=AT^2e^{-\phi/kT},\qquad A=\frac{qmk^2}{2\pi^2\hbar^3}.$$

For p-type each hole band contributes, so the two masses add. Integrating the flux numerically with Fermi–Dirac occupation, for 0.80 eV at 300 K, gives $2.6346\times10^{-8}$ A/cm², equal to the formula at the digits shown.

*Balance.* From the bulk the barrier is $\phi_B-qV=\phi_a$; from the surface it is $\phi_B$. No net charge flows in the steady state, so the net majority flow equals $J$:

$$J=AT^2\left(e^{-\phi_a/kT}-e^{-\phi_B/kT}\right).$$

Dividing by $AT^2$, moving the last term to the left and taking the logarithm gives the boxed result. Factoring out $e^{-\phi_B/kT}$ gives the equivalent form $qV=kT\ln(1+J/J_0)$.

The direction of the error does not depend on the thermionic law. If the restoring current vanishes at $V=0$ and increases with $V$, any $J>0$ requires $V>0$. The reading then lies below the true barrier.

*What the core level samples.* With $U$ the band-edge energy above its bulk value, Poisson's equation in the depletion layer is $U''=q^2N/\varepsilon$. With $U=U'=0$ at its inner edge $W$,

$$U(x)=V_b\left(1-\frac{x}{W}\right)^2,\qquad W=\sqrt{\frac{2\varepsilon V_b}{q^2N}},\qquad V_b=\phi_a-\xi,$$

where $\xi$ is the depth of the bulk Fermi level below the band edge, 6.6 meV here. Photoelectrons with escape depth $\lambda\ll W$ sample $U$ with weight $e^{-x/\lambda}/\lambda$. To first order their mean is $V_b(1-2\lambda/W)$. For $\lambda=0.6$ nm, with $W=336$ nm in the dark and 122 nm in the light, the averaged shift is 0.687 eV against $qV=0.689$ eV. The core level follows the surface potential to 2 meV.

**Which kind of pinning is imitated**

Differentiating the boxed formula with respect to $\phi_B$ gives

$$\frac{d\phi_a}{d\phi_B}=\frac{e^{-\phi_B/kT}}{e^{-\phi_B/kT}+J/AT^2}=\frac{J_0}{J_0+J}.$$

A series of metals on one doping type thus loses its spread under light. At 60 K, true barriers of 0.6 and 0.9 eV give the same reading. That resembles strong pinning near a band edge, the opposite of weak pinning. The imitation of weak pinning lies in the small bending and in the comparison of n-type with p-type.

The comparison can be made quantitative. Let surface states of density $D$ per area and energy be neutral when the Fermi level is at $\phi_0$, here 0.80 eV below the conduction band. Their charge must balance the depletion charge:

$$D(\phi_0-\phi)=NW .$$

For $D=10^{14}$ cm$^{-2}$eV$^{-1}$ this gives $\phi_B=0.797$ eV in the dark and 0.799 eV in the light, where $W$ is smaller. The true barrier barely moves. An observer who takes the 60 K reading for equilibrium would instead infer

$$D_{\text{false}}=\frac{(10^{16})(1.22\times10^{-5})}{0.80-0.111}=1.8\times10^{11}\ \text{cm}^{-2}\text{eV}^{-1}.$$

Mobile carriers at the depletion edge, neglected here, would lower this to $1.7\times10^{11}$. On p-type, with the same neutrality position and the inferred density, the dark model predicts 0.102 eV; the illuminated sample reads 0.122 eV. One wrong density, more than 500 times too small, fits both samples to 20 meV.

If both types share one pinning position, $\phi_{B,n}+\phi_{B,p}=E_g$. Subtracting the photovoltages gives

$$\phi_{a,n}+\phi_{a,p}=E_g-q(V_n+V_p).$$

A deficit is a warning, but it does not prove a photovoltage, because the two surfaces might really be pinned differently.

**Why dimming the beam may not reveal it**

For $J\gg J_0$ and thermionic transport, a tenfold reduction of flux raises the reading by $kT\ln10$. At 60 K this is 11.9 meV, although the total error is 689 meV. A nearly flux-independent core level therefore does not establish equilibrium. At heavy doping, where tunnelling carries the restoring current, the step is larger: about 48 meV at $10^{18}$ cm$^{-3}$ and 60 K in the parabolic-band tunnelling estimate given below, and about 60 meV with a two-band decay constant. To reduce $qV$ to $kT\ln2$ one needs $J=J_0$, which at 60 K is far below any usable flux. Raising the temperature is more effective: for the stated flux, $J_0$ reaches $J$ at 370 K.

At 60 K, waiting in the dark does not restore equilibrium either. Charging takes about the difference in depletion charge divided by $J$, which is 2.4 ms. After the beam is cut, with capacitance per area $C=\varepsilon/W$ held at its illuminated value and $qV\gg kT$,

$$C\frac{dV}{dt}=-J\,e^{q(V-V_0)/kT},$$

because the restoring current equalled $J$ at the initial voltage $V_0$. Put $y=q(V_0-V)/kT$. Then $e^y\,dy/dt=qJ/(CkT)$, and integration from $y=0$ gives

$$V_0-V(t)=\frac{kT}{q}\ln\!\left(1+\frac t\tau\right),\qquad \tau=\frac{CkT}{qJ}=34\ \mu\text{s}.$$

After one hour the loss is $(5.17\ \text{mV})\ln(3600/3.4\times10^{-5})=0.096$ V. Integrating the discharge with varying capacitance and with tunnelling gives 0.104 V. Most of the photovoltage remains, provided that there is no leakage or stray light. This condition is severe. After one hour the restoring current is only about $10^{-13}$ A/cm². A leak of $6\times10^{12}$ ohm on 1 mm² would by itself have a time constant of one hour. Walls at 300 K send about $2\times10^{16}$ photons cm$^{-2}$ s$^{-1}$ with energy above the remaining barrier. A real sample may therefore recover much faster.

**Metallization without a change of barrier**

A continuous metal film may touch a grounded clip. Let the leakage resistance be $R$ and the illuminated area $a$, and neglect the majority carriers that the film receives from the semiconductor outside the spot. (At 60 K, for an isolated film 100 times larger than the spot, they would raise the reading by $kT\ln100=24$ meV.) The balance becomes

$$J=J_0\left(e^{qV/kT}-1\right)+\frac{V}{Ra}.$$

For a spot of 1 mm² the photocurrent is 142 nA. With the true barrier held at 0.80 eV at 60 K, leakage resistances of $10^8$, $10^6$ and $10^3$ ohm give readings of 0.111, 0.658 and 0.800 eV. At $10^6$ ohm the leakage carries nearly all the current, and $V=(142\ \text{nA})(10^6\ \Omega)=0.142$ V. If growing coverage lowers $R$ through this range, the core level moves as if pinning had set in when the film became metallic. In this model nothing has happened to the interface.

**Tunnelling and the dependence on doping**

At low temperature carriers also tunnel through the barrier. For energy $E$ above the bulk band edge, put $a_E^2=E/V_b$ and $u=1-x/W$. The decay exponent of the transmission is

$$2S=\frac{2W\sqrt{2mV_b}}{\hbar}\int_{a_E}^{1}\!\sqrt{u^2-a_E^2}\,du .$$

The integral is $\tfrac12[\sqrt{1-a_E^2}-a_E^2\,\text{arccosh}(1/a_E)]$. Inserting $W$ gives $W\sqrt{2mV_b}/\hbar=V_b/E_{00}$, so

$$2S=\frac{V_b}{E_{00}}\left[\sqrt{1-a_E^2}-a_E^2\,\text{arccosh}\frac1{a_E}\right],\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .$$

Heavier doping narrows the barrier, strengthens the restoring current and reduces the photovoltage. I take the transmission as $e^{-2S}$ below the top and 1 above it, an estimate that omits a prefactor of order one and uses a parabolic band and full depletion in the exponent. At 60 K, with flux and true barrier fixed, the n-type readings are then 0.125, 0.184 and 0.537 eV for dopings of $10^{16}$, $10^{17}$ and $10^{18}$ cm$^{-3}$. Here $E_{00}$ is 2.0, 6.3 and 20 meV, to be compared with $kT=5.17$ meV. Without image forces, the boxed formula is thus good to about 15 meV at $10^{16}$ cm$^{-3}$, and it fails at $10^{18}$ cm$^{-3}$. The last reading is only rough. There the bulk is degenerate and electrons tunnel about 0.5 eV into the gap, so the exponent itself changes. A two-band decay constant, with $\kappa^2$ reduced by the factor $1-(U-E)/E_g$, gives 0.60 eV; a band profile that includes the mobile electrons gives 0.51 eV; both together give 0.57 eV. At the two lower dopings these changes move the reading by at most 4 meV. A doping-dependent reading can arise from one fixed pinning position.

**The model beside a real sample**

The masses, permittivity and gap are rough GaAs values; the flux, pair energy and collected fraction are choices. Focused beams can be much more intense, and each further decade lowers the 60 K reading by another 12 meV while the bands still bend by many $kT$. Under a metal overlayer, image-force lowering of the barrier top would raise the purely thermionic n-type reading by about 14 meV, comparable with tunnelling. The two effects do not add: together they raise it by about 22 meV. At a bare surface facing vacuum the image force has the opposite sign and would lower the reading. Freeze-out at 60 K moves the bulk Fermi level by 3 to 4 meV on n-type, for a donor depth of 6 meV, and by about 8 meV on p-type, for an acceptor depth of 30 meV (6.5 meV for a depth of 27 meV). That changes the inferred bending, but not the thermionic reading relative to ground. With a 1 ns lifetime, recombination in the depletion layer is estimated at well under 1% of $J$ at both 300 K and 60 K. The 60 K value printed below assumes $np=n_i^2e^{qV/kT}$ and is far too small; counting the photogenerated holes in transit gives of order 0.1% at both temperatures. If the surface captures only a fraction $s$ of arriving majority carriers, $A$ becomes $sA$ and the saturated reading falls by $kT\ln(1/s)$. Of the departures considered here, loss of isolation has the largest effect: as the leakage example shows, it can move the reading by the whole 0.69 eV.

**Recovering the barrier**

When a metal overlayer shows its own Fermi edge, its displacement from the grounded reference measures $qV$. Adding the magnitude of that displacement to the apparent barrier gives

$$\phi_B=\phi_a+qV=0.111+0.689=0.80\ \text{eV}.$$

This requires the metal and the probed semiconductor surface to share one potential across the spot. Islands at different potentials would broaden both features and make a single correction unreliable. Grounding the film also works if the photocurrent times the leakage resistance is small compared with the accuracy sought. Before a Fermi edge is visible, readings at several temperatures and on both doping types can expose the error, but the saturated reading alone cannot supply the missing barrier. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Gap; true barriers n, p: 1.50; 0.80, 0.70 eV
Masses e, heavy h, light h: 0.067, 0.5, 0.08 m0
Relative permittivity: 12.9; doping: 1e+16 cm^-3
Photon flux: 1e+13 cm^-2 s^-1; photon energy: 80 eV
Pair energy: 4.5 eV; collected fraction: 0.5
Photocurrent density: 1.424e-05 A/cm2
Richardson constants n, p: 8.05, 69.7 A/cm2K2
J0 at 300 K, formula and direct: 2.6346e-08, 2.6346e-08 A/cm2
J0 at 60 K, n-type: 1.84e-63 A/cm2
300 K: kT 25.85 meV; apparent n, p 0.637, 0.678 eV
   photovoltage n, p 0.163, 0.022 V; sum 1.316 eV
150 K: kT 12.93 meV; apparent n, p 0.301, 0.329 eV
   photovoltage n, p 0.499, 0.371 V; sum 0.629 eV
60 K: kT 5.17 meV; apparent n, p 0.111, 0.122 eV
   photovoltage n, p 0.689, 0.578 V; sum 0.233 eV
60 K apparent n barrier / kT: 21.4
60 K n/p Fermi-position mismatch: 1.267 eV
Temperature where J0 = J, n-type: 370 K
Temperature where V falls to 10 mV: 385 K
Shift for tenfold less flux, 300, 60 K: 59.1, 11.9 meV
Balance minus formula at 300, 60 K:
   no tunnelling, 1e+14 cm^-3: 0.0000, 0.0000 meV
   tunnelling, 1e+14 cm^-3: 3.1096, 1.8946 meV
   tunnelling, 1e+12 cm^-3: 0.5861, 0.3388 meV
Slope at 0.65 eV, 300 K, balance, formula: 0.386, 0.380
60 K readings for true 0.6, 0.9 eV: 0.1255, 0.1255 eV
60 K bulk Fermi depth n, p: 6.6, 22.9 meV
60 K band bending dark, lit: 0.793, 0.104 eV
60 K depletion width dark, lit: 336, 122 nm
Core shift, escape depth 0.6 nm: 0.6874 eV; V: 0.6892 V
True state density: 1.0e+14 cm^-2 eV^-1
True barrier dark, lit: 0.7966, 0.7988 eV
False state density from n reading: 1.77e+11 cm^-2 eV^-1
It predicts p reading: 0.102 eV; lit p reading: 0.122 eV
Tunnelling test -ln P: exact 10.03, action 10.75
60 K, doping 1e+16 cm^-3: E00 2.0 meV; reading 0.125 eV
60 K, doping 1e+17 cm^-3: E00 6.3 meV; reading 0.184 eV
60 K, doping 1e+18 cm^-3: E00 20.0 meV; reading 0.537 eV
Beam spot: 1.0 mm2; photocurrent: 142 nA
Leakage 1e+08 ohm: apparent n barrier 0.1111 eV
Leakage 1e+06 ohm: apparent n barrier 0.6576 eV
Leakage 1e+03 ohm: apparent n barrier 0.7999 eV
Charging time: 2.41 ms; recovery tau: 34.0 us
Photovoltage lost in 1 h dark, formula, integrated: 0.096, 0.104 V
Neglected tunnelling n, p: 14.7, 13.0 meV
Neglected image force, drift limit: 13.8, 0.27 meV
Freeze-out shift of bulk level n, p: 3.2, 7.8 meV
Recombination/J at 300, 60 K: 1.9e-03, 1.1e-27
Photoemitted/J: 0.011; photocarriers/doping: 8.9e-09
```
